# Short-range scattering form factors in a rectangular hard-wall wire: verification in Python

```python
# Short-range scattering in a rectangular hard-wall wire of section W x H.
# Result under test: the form factor F = integral |psi_nm|^2 |psi_n'm'|^2 dy dz
# equals (1 + [n=n']/2)(1 + [m=m']/2)/(W H): 9/4, 3/2 or 1 over the area when
# neither, one or both transverse quantum numbers change.
# n, m: quantum numbers along y (width W) and z (height H); x is the wire axis.
# K: strength of the short-range potential, <V(r)V(r')> = K delta(r-r').
# Units: nm, eV, s unless a name says otherwise. Material data are rough values.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

HBAR = const.hbar / const.e                               # eV s
HB2M = const.hbar**2 / const.m_e / const.e * 1e18         # eV nm^2


def form_factor(start, final, width, height):
    same_y = start[0] == final[0]
    same_z = start[1] == final[1]
    return (1 + 0.5 * same_y) * (1 + 0.5 * same_z) / (width * height)


def sine_state(n, pos, length):
    return np.sqrt(2 / length) * np.sin(n * np.pi * pos / length)


def dos_1d(kinetic, mass):
    """States per energy and length, one spin, both directions."""
    return np.sqrt(mass / (2 * kinetic * HB2M)) / np.pi


W, H, T = 10.0, 6.0, 300.0
kT = const.k * T / const.e
nodes, weights = np.polynomial.legendre.leggauss(240)
y, wy = W * (nodes + 1) / 2, W * weights / 2
z, wz = H * (nodes + 1) / 2, H * weights / 2

# ---- test: definition by two-dimensional quadrature ----
examples = [((1, 1), (1, 1)), ((1, 1), (1, 2)), ((1, 1), (2, 1)),
            ((1, 1), (2, 2)), ((3, 2), (3, 2)), ((3, 2), (3, 7)),
            ((2, 3), (3, 2)), ((4, 1), (2, 1))]
quadrature = {}
for a, b in examples:
    psi_a = np.outer(sine_state(a[0], y, W), sine_state(a[1], z, H))
    psi_b = np.outer(sine_state(b[0], y, W), sine_state(b[1], z, H))
    value = wy @ (psi_a**2 * psi_b**2) @ wz
    quadrature[a, b] = value
    assert abs(value / form_factor(a, b, W, H) - 1) < 1e-10

# ---- test: integral over phonon wavevectors gives the same overlap ----
dq = 0.7 * np.pi / W
q = dq * np.arange(-90, 91)
phase = np.exp(1j * np.outer(q, y))
q_integrals = []
for n1, n2 in [(1, 1), (1, 2), (2, 3)]:
    amp = phase @ (wy * sine_state(n1, y, W) * sine_state(n2, y, W))
    q_integrals.append(W * np.sum(abs(amp)**2) * dq / (2 * np.pi))
    assert abs(q_integrals[-1] - (1.5 if n1 == n2 else 1.0)) < 1e-4

# ---- test: ensemble of random uncorrelated potentials (K = 1) ----
rng = np.random.default_rng(7)
nx, ny, nz, samples, LX = 16, 12, 12, 3000, 20.0
xg = (np.arange(nx) + 0.5) * LX / nx
yg = (np.arange(ny) + 0.5) * W / ny
zg = (np.arange(nz) + 0.5) * H / nz
cell = LX * W * H / (nx * ny * nz)
noise = rng.standard_normal((samples, nx * ny * nz)) / np.sqrt(cell)
ensemble = []
for b in [(1, 1), (1, 2), (2, 2)]:
    cross = np.outer(sine_state(1, yg, W) * sine_state(b[0], yg, W),
                     sine_state(1, zg, H) * sine_state(b[1], zg, H)).ravel()
    for dk in (0.0, 2 * np.pi * 3 / LX):      # forward, then backward
        wave = np.outer(np.exp(1j * dk * xg) / LX, cross).ravel() * cell
        square = (noise @ wave.real)**2 + (noise @ wave.imag)**2
        mean = square.mean() * LX * W * H
        error = square.std() / np.sqrt(samples) * LX * W * H
        expected = form_factor((1, 1), b, W, H) * W * H
        assert abs(mean - expected) < 4.5 * error and error < 0.04 * expected
        ensemble.append((b, dk > 0, mean, error))
del noise

# ---- test: one-dimensional density of states by explicit counting ----
long_wire = 1e7
k_all = 2 * np.pi / long_wire * np.arange(-700000, 700001)
e_all = HB2M * k_all**2 / (2 * 0.19)
count = np.sum(abs(e_all - kT) < 0.01 * kT)
counted_dos = count / (0.02 * kT * long_wire)
assert abs(counted_dos / dos_1d(kT, 0.19) - 1) < 1e-3

# ---- test: wide wire, sum over final subbands returns the bulk count ----
k_side = 600.3                                # wavenumber times side length
idx = np.arange(1, 200)
kx2 = k_side**2 - np.pi**2 * (idx[:, None]**2 + idx[None, :]**2)
kx = np.sqrt(np.clip(kx2, 0, None))
enhance = np.outer(1 + 0.5 * (idx == 3), 1 + 0.5 * (idx == 5))
bulk_count = k_side**3 / (6 * np.pi**2)
bulk_ratio = np.sum(enhance * kx) / np.pi / bulk_count
plain_ratio = np.sum(kx) / np.pi / bulk_count
assert abs(bulk_ratio - 1) < 1e-3 and abs(plain_ratio - 1) > 4e-3

# ---- test: square wire, mixtures of the degenerate pair (1,2), (2,1) ----
s1, s2 = sine_state(1, y, W), sine_state(2, y, W)
plus = (np.outer(s1, s2) + np.outer(s2, s1)) / np.sqrt(2)
minus = (np.outer(s1, s2) - np.outer(s2, s1)) / np.sqrt(2)
mix_same = W * W * (wy @ plus**4 @ wy)
mix_other = W * W * (wy @ (plus**2 * minus**2) @ wy)
assert abs(mix_same - 21 / 8) < 1e-9 and abs(mix_other - 5 / 8) < 1e-9
pair_sum = W * W * (form_factor((1, 2), (1, 2), W, W)
                    + form_factor((1, 2), (2, 1), W, W))
assert abs(mix_same + mix_other - pair_sum) < 1e-9

# ---- silicon wire: masses (x, y, z) of the three valley pairs ----
ML, MT = 0.916, 0.19
ladders = {"z": (MT, MT, ML), "y": (MT, ML, MT), "x": (ML, MT, MT)}
D_AC, RHO, SOUND = 9.0, 2330.0, 9000.0        # eV, kg/m^3, m/s


def edge(state, ladder):
    _, my, mz = ladders[ladder]
    return HB2M * np.pi**2 / 2 * (state[0]**2 / (my * W**2)
                                  + state[1]**2 / (mz * H**2))


def channels(energy, strength, ladder):
    """Rates (1/s) from subband (1,1) into every open subband."""
    out = []
    for n in range(1, 12):
        for m in range(1, 12):
            gap = energy - edge((n, m), ladder)
            if gap > 0:
                f = form_factor((1, 1), (n, m), W, H)
                g = dos_1d(gap, ladders[ladder][0])
                out.append(((n, m), f * W * H, gap,
                            2 * np.pi / HBAR * strength * f * g))
    return out


stiffness = RHO * SOUND**2 / const.e * 1e-27  # eV/nm^3
K_AC = D_AC**2 * kT / stiffness               # eV^2 nm^3

# ---- test: Bose-weighted coupling against its classical limit ----
q_typ = 2 * np.pi / (H * 1e-9)                # 1/m
phonon = HBAR * SOUND * q_typ                 # eV
bose = 1 / np.expm1(phonon / kT)
K_bose = (D_AC**2 * const.hbar * q_typ / (2 * RHO * SOUND)
          * (2 * bose + 1) * 1e27)
assert abs(K_bose / K_AC - 1) < 0.01

E11 = edge((1, 1), "z")
E_THERMAL, E_HOT = E11 + kT, 0.150
thermal = channels(E_THERMAL, K_AC, "z")
hot = channels(E_HOT, K_AC, "z")
assert len(thermal) == 1
assert {c[1] for c in hot} == {2.25, 1.5, 1.0}
rate_thermal = thermal[0][3]
rate_hot = sum(c[3] for c in hot)


# ---- neglected: intervalley phonons (energy eV, coupling eV/m, type) ----
def intervalley(energy):
    total = 0.0
    for quantum, coupling, kind in [(0.062, 11e10, "g"), (0.059, 2e10, "f"),
                                    (0.047, 2e10, "f")]:
        occupation = 1 / np.expm1(quantum / kT)
        base = coupling**2 * const.hbar * HBAR / (2 * RHO * quantum) * 1e27
        finals = [("z", 1)] if kind == "g" else [("y", 2), ("x", 2)]
        for name, valleys in finals:
            for shift, number in [(quantum, occupation),
                                  (-quantum, occupation + 1)]:
                total += valleys * sum(c[3] for c in channels(
                    energy + shift, base * number, name))
    return total


iv_thermal, iv_hot = intervalley(E_THERMAL), intervalley(E_HOT)


# ---- neglected: soft walls and transverse field, by diagonalization ----
def overlap_1d(length, mass, barrier, field=0.0, pair=(0, 0)):
    """length * integral of |phi_a|^2 |phi_b|^2 inside the silicon."""
    step, oxide, oxide_mass = 0.01, 1.5, 0.5
    pos = (np.arange(round((length + 2 * oxide) / step)) + 0.5) * step - oxide
    inside = (pos > 0) & (pos < length)
    local = np.where(inside, mass, oxide_mass)
    link = np.concatenate(([oxide_mass], (local[1:] + local[:-1]) / 2,
                           [oxide_mass]))
    hop = HB2M / (2 * step**2 * link)
    potential = np.where(inside, 0.0, barrier) + field * (pos - length / 2)
    _, vec = eigh_tridiagonal(hop[1:] + hop[:-1] + potential, -hop[1:-1],
                              select="i", select_range=(0, 1))
    dens = vec**2 / step
    return length * step * np.sum((dens[:, pair[0]] * dens[:, pair[1]])[inside])


HARD, OXIDE_STEP, FIELD = 1e5, 3.1, 0.02      # eV, eV, V/nm
assert abs(overlap_1d(H, ML, HARD) - 1.5) < 0.015
assert abs(overlap_1d(H, ML, HARD, pair=(0, 1)) - 1.0) < 0.01
soft_y = overlap_1d(W, MT, OXIDE_STEP)
soft_z = overlap_1d(H, ML, OXIDE_STEP)
tilted_same = overlap_1d(H, ML, HARD, FIELD)
tilted_change = overlap_1d(H, ML, HARD, FIELD, (0, 1))

# ---- neglected: wall roughness through the shift of the subband edge ----
ROUGH, CORR = 0.3, 1.5                        # nm
slope_w = HB2M * np.pi**2 / (MT * W**3)       # |dE/dW|, eV/nm
slope_h = HB2M * np.pi**2 / (ML * H**3)
k_thermal = np.sqrt(2 * MT * kT / HB2M)
spectrum = np.pi * (ROUGH * CORR)**2 * np.exp(-(k_thermal * CORR)**2)
rough_strength = 2 * spectrum * 1.5 * (slope_h**2 / W + slope_w**2 / H)
rate_rough = 2 * np.pi / HBAR * rough_strength * dos_1d(kT, MT)


# ---- neglected: nonparabolic band; other subbands and valleys ----
def nonparabolic(kinetic, alpha=0.5):
    return (1 + 2 * alpha * kinetic) / np.sqrt(1 + alpha * kinetic)


population = {(name, n, m): np.sqrt(ladders[name][0])
              * np.exp(-edge((n, m), name) / kT)
              for name in ladders for n in range(1, 15) for m in range(1, 15)}
share = population["z", 1, 1] / sum(population.values())

# ---- printed numbers ----
print(f"Wire W = {W:.0f} nm, H = {H:.0f} nm, area = {W*H:.0f} nm^2, T = {T:.0f} K")
for a, b in examples:
    v = quadrature[a, b]
    print(f"quadrature {a}->{b}: F*A = {v*W*H:.6f}, F = {v:.5f} nm^-2")
print("phonon q-integral * W, 1-1, 1-2, 2-3:",
      " ".join(f"{v:.5f}" for v in q_integrals))
for b, back, mean, err in ensemble:
    print(f"random potential (1,1)->{b} {'backward' if back else 'forward'}:"
          f" F*A = {mean:.3f} +- {err:.3f}")
print(f"wide wire / bulk state count, with factors: {bulk_ratio:.5f}")
print(f"wide wire / bulk state count, all factors 1: {plain_ratio:.5f}")
print(f"square-wire mixtures: same {mix_same:.4f}, other {mix_other:.4f},"
      f" sum {mix_same+mix_other:.4f}")
print(f"masses {ML}, {MT} m_e; D = {D_AC} eV; rho = {RHO:.0f} kg/m^3;"
      f" v = {SOUND:.0f} m/s")
print(f"kT = {kT*1e3:.2f} meV; rho v^2 = {stiffness:.1f} eV/nm^3;"
      f" K = {K_AC:.4e} eV^2 nm^3")
print("edges (1,1) of valley pairs z, y, x:",
      " ".join(f"{edge((1, 1), s)*1e3:.2f}" for s in "zyx"), "meV")
print(f"thermal electron: E = {E_THERMAL*1e3:.2f} meV,"
      f" g = {dos_1d(kT, MT):.4f} /(eV nm)")
print(f"next edge (1,2) = {edge((1, 2), 'z')*1e3:.2f} meV")
print(f"thermal elastic acoustic rate = {rate_thermal:.4e} 1/s,"
      f" time = {1e12/rate_thermal:.4f} ps")
print(f"same with F = 1/A: {rate_thermal/thermal[0][1]:.4e} 1/s")
print(f"hot electron: E = {E_HOT*1e3:.0f} meV")
for final, factor, gap, rate in hot:
    print(f"  to {final}: F*A = {factor:.2f}, E-edge = {gap*1e3:.2f} meV,"
          f" rate = {rate:.4e} 1/s")
print(f"hot elastic acoustic rate, total = {rate_hot:.4e} 1/s,"
      f" time = {1e12/rate_hot:.4f} ps")
print(f"intervalley rate without level broadening: thermal {iv_thermal:.3e}, hot {iv_hot:.3e} 1/s")
print(f"oxide step {OXIDE_STEP} eV: factors y {soft_y:.3f}, z {soft_z:.3f},"
      f" product {soft_y*soft_z:.3f}")
print(f"field {FIELD*10:.1f} MV/cm along z: factor 1-1 {tilted_same:.3f},"
      f" 1-2 {tilted_change:.3f}")
print(f"roughness {ROUGH} nm rms, {CORR} nm length: momentum relaxation rate {rate_rough:.3e} 1/s")
print(f"phonon energy at q = 2 pi/H: {phonon*1e3:.2f} meV;"
      f" Bose/classical K = {K_bose/K_AC:.4f}")
print(f"nonparabolic DOS factor (0.5/eV, confinement energy left out): thermal {nonparabolic(kT):.3f},"
      f" hot {nonparabolic(E_HOT-E11):.3f}")
print(f"elastic acoustic part of level broadening: thermal {HBAR*rate_thermal*1e3:.3f},"
      f" hot {HBAR*rate_hot*1e3:.3f} meV")
print(f"share of dilute electrons in lowest subband = {share:.3f}")
print("no test failed")
```

Running it gives:

```
Wire W = 10 nm, H = 6 nm, area = 60 nm^2, T = 300 K
quadrature (1, 1)->(1, 1): F*A = 2.250000, F = 0.03750 nm^-2
quadrature (1, 1)->(1, 2): F*A = 1.500000, F = 0.02500 nm^-2
quadrature (1, 1)->(2, 1): F*A = 1.500000, F = 0.02500 nm^-2
quadrature (1, 1)->(2, 2): F*A = 1.000000, F = 0.01667 nm^-2
quadrature (3, 2)->(3, 2): F*A = 2.250000, F = 0.03750 nm^-2
quadrature (3, 2)->(3, 7): F*A = 1.500000, F = 0.02500 nm^-2
quadrature (2, 3)->(3, 2): F*A = 1.000000, F = 0.01667 nm^-2
quadrature (4, 1)->(2, 1): F*A = 1.500000, F = 0.02500 nm^-2
phonon q-integral * W, 1-1, 1-2, 2-3: 1.50000 1.00000 1.00000
random potential (1,1)->(1, 1) forward: F*A = 2.232 +- 0.058
random potential (1,1)->(1, 1) backward: F*A = 2.209 +- 0.041
random potential (1,1)->(1, 2) forward: F*A = 1.456 +- 0.038
random potential (1,1)->(1, 2) backward: F*A = 1.500 +- 0.027
random potential (1,1)->(2, 2) forward: F*A = 0.983 +- 0.025
random potential (1,1)->(2, 2) backward: F*A = 0.992 +- 0.018
wide wire / bulk state count, with factors: 0.99999
wide wire / bulk state count, all factors 1: 0.99216
square-wire mixtures: same 2.6250, other 0.6250, sum 3.2500
masses 0.916, 0.19 m_e; D = 9.0 eV; rho = 2330 kg/m^3; v = 9000 m/s
kT = 25.85 meV; rho v^2 = 1178.0 eV/nm^3; K = 1.7777e-03 eV^2 nm^3
edges (1,1) of valley pairs z, y, x: 31.19 59.08 74.77 meV
thermal electron: E = 57.05 meV, g = 2.2105 /(eV nm)
next edge (1,2) = 65.40 meV
thermal elastic acoustic rate = 1.4066e+12 1/s, time = 0.7109 ps
same with F = 1/A: 6.2517e+11 1/s
hot electron: E = 150 meV
  to (1, 1): F*A = 2.25, E-edge = 118.81 meV, rate = 6.5616e+11 1/s
  to (1, 2): F*A = 1.50, E-edge = 84.60 meV, rate = 5.1840e+11 1/s
  to (1, 3): F*A = 1.50, E-edge = 27.58 meV, rate = 9.0790e+11 1/s
  to (2, 1): F*A = 1.50, E-edge = 59.43 meV, rate = 6.1848e+11 1/s
  to (2, 2): F*A = 1.00, E-edge = 25.22 meV, rate = 6.3292e+11 1/s
hot elastic acoustic rate, total = 3.3339e+12 1/s, time = 0.3000 ps
intervalley rate without level broadening: thermal 6.134e+11, hot 6.489e+12 1/s
oxide step 3.1 eV: factors y 1.387, z 1.458, product 2.022
field 0.2 MV/cm along z: factor 1-1 1.978, 1-2 0.887
roughness 0.3 nm rms, 1.5 nm length: momentum relaxation rate 1.222e+11 1/s
phonon energy at q = 2 pi/H: 6.20 meV; Bose/classical K = 1.0048
nonparabolic DOS factor (0.5/eV, confinement energy left out): thermal 1.019, hot 1.087
elastic acoustic part of level broadening: thermal 0.926, hot 2.194 meV
share of dilute electrons in lowest subband = 0.389
no test failed
```
